# Angular quadrature for acoustic-phonon scattering in a two-dimensional electron gas: verification in Python

```python
"""Acoustic-phonon momentum relaxation of a degenerate 2D electron gas.

Result under test (deformation coupling, bulk phonons, infinite well L):
  1/tau = (1/tau_eq) * J,  1/tau_eq = 3 m D^2 kB T / (2 hbar^3 rho s^2 L)
  J = (2L/3)(4/pi) int_0^{pi/2} dphi sin^2(phi)
        int dqz/(2 pi) |I(qz)|^2 B(x),   B(x) = [(x/2)/sinh(x/2)]^2
  q = 2 kF sin(phi), Q^2 = q^2 + qz^2, x = hbar s Q/(kB T).
phi is half the scattering angle. Written in q, the integral has the factor
1/sqrt(1-(q/2kF)^2), singular at full backscattering; in phi it is smooth and
the N-point midpoint rule converges like exp(-4 N a),
a = asinh(2 pi T/T_BG), kB T_BG = 2 hbar s kF.
Symbols: m mass, D deformation potential, rho mass density, s sound speed,
I(qz) well form factor, kF Fermi wavenumber. SI units inside the program.
"""
from functools import lru_cache
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expit, zeta

hbar, kB, e = const.hbar, const.k, const.e
pi = np.pi

# rough typical GaAs values and a chosen channel
mass = 0.067 * const.m_e
deform = 8.0 * e              # J
rho = 5300.0                  # kg/m^3
s_long, s_trans = 5200.0, 3000.0   # m/s
h14 = 1.2e9                   # V/m, piezoelectric field constant
kappa = 13.0                  # static dielectric constant
gap = 1.5 * e                 # J
lo_phonon = 0.036 * e         # J
width = 10e-9                 # m
density = 3e15                # 1/m^2
impurity_density = 1e20       # 1/m^3
T0 = 4.0                      # K

kF = np.sqrt(2 * pi * density)
EF = hbar**2 * kF**2 / (2 * mass)
T_BG = 2 * hbar * s_long * kF / kB


@lru_cache(maxsize=None)
def legendre(n):
    return np.polynomial.legendre.leggauss(n)


def gauss(a, b, n):
    t, w = legendre(n)
    return a + (b - a) * (t + 1) / 2, w * (b - a) / 2


# Each rule returns sin(phi) and weights for an integral over phi in (0, pi/2)
def angle_midpoint(n):
    phi = (np.arange(n) + 0.5) * pi / (2 * n)
    return np.sin(phi), np.full(n, pi / (2 * n))


def angle_gauss(n):
    phi, w = gauss(0, pi / 2, n)
    return np.sin(phi), w


def transfer_gauss(n):
    """Plain Gauss-Legendre in t = q/(2 kF), singular factor kept."""
    t, w = gauss(0, 1, n)
    return t, w / np.sqrt(1 - t**2)


def form2(qz, L=width):
    v = qz * L / (2 * pi)
    return (np.sinc(v) / (1 - v**2))**2


def thermal(x):
    return (x / 2 / np.sinh(x / 2))**2


def qz_average(sin_phi, T, L=width):
    """int dqz/(2 pi) |I|^2 B for each value of sin(phi)."""
    qT = kB * T / (hbar * s_long)
    qz, wz = gauss(0, min(45 * qT, 160 / L), 240)
    q = 2 * kF * np.atleast_1d(sin_phi)[:, None]
    x = np.sqrt(q**2 + qz**2) / qT
    return (thermal(x) * form2(qz, L) * wz).sum(axis=1) / pi


def J_factor(T, rule, L=width):
    sp, w = rule
    return 2 * L / 3 * 4 / pi * np.sum(w * sp**2 * qz_average(sp, T, L))


def rate_equipartition(T, m=mass, L=width):
    return 3 * m * deform**2 * kB * T / (2 * hbar**3 * rho * s_long**2 * L)


def mobility(rate, m=mass):
    return e / (m * rate) * 1e4       # cm^2/Vs


def chemical_potential(T, m):
    fermi = hbar**2 * kF**2 / (2 * m)
    return fermi + kB * T * np.log(-np.expm1(-fermi / (kB * T)))


def rate_from_states(T, m=mass):
    """Definition: sum over initial and final states, full inelasticity.
    Final energy solves E' = E + hbar s Q(E') (absorption; emission equal)."""
    kT = kB * T
    mu = chemical_potential(T, m)
    fermi = hbar**2 * kF**2 / (2 * m)
    E, wE = gauss(max(0.02 * fermi, mu - 40 * kT), mu + 30 * kT, 100)
    th, wt = gauss(0, pi, 96)
    qz, wz = gauss(0, 45 * kT / (hbar * s_long), 96)
    E, c, z = E[:, None, None], np.cos(th)[None, :, None], qz[None, None, :]
    k = np.sqrt(2 * m * E) / hbar
    E2 = E + hbar * s_long * z + 0 * c
    for _ in range(15):
        k2 = np.sqrt(2 * m * E2) / hbar
        qq = k**2 + k2**2 - 2 * k * k2 * c
        Q = np.sqrt(qq + z**2)
        E2 = E + hbar * s_long * Q
    slope = hbar * s_long * (k2 - k * c) / Q * m / (hbar**2 * k2)
    coupling = hbar * deform**2 * Q * form2(z) / (2 * rho * s_long)
    occ = expit((mu - E) / kT) * expit((E2 - mu) / kT)
    val = (qq / 2 * occ * 2 * pi / hbar * coupling
           / np.expm1(hbar * s_long * Q / kT) / (1 - slope))
    dos = m / (2 * pi * hbar**2)
    total = np.einsum('ijk,i,j,k->', val, wE, wt / pi, wz / pi)
    return total * dos**2 / kT / (m * density / (2 * hbar**2))


def rate_from_shell(T, m=mass):
    """Same rate in the variables q/2 = r sin(phi), k_perp = r cos(phi)."""
    kT = kB * T
    mu = chemical_potential(T, m)
    E, wE = gauss(max(0.0, mu - 45 * kT), mu + 45 * kT, 120)
    phi, wp = gauss(0, pi / 2, 96)
    qz, wz = gauss(0, 45 * kT / (hbar * s_long), 96)
    E, sp, z = E[:, None, None], np.sin(phi)[None, :, None], qz[None, None, :]
    q = 2 * np.sqrt(2 * m * E) / hbar * sp
    Q = np.sqrt(q**2 + z**2)
    w = s_long * Q
    shift = m * (w / q)**2 / 2
    occ = (expit((mu - E + hbar * w / 2 - shift) / kT)
           * expit((E + hbar * w / 2 + shift - mu) / kT))
    coupling = hbar * deform**2 * Q * form2(z) / (2 * rho * s_long)
    val = q**2 / 2 * occ * coupling / np.expm1(hbar * w / kT)
    total = np.einsum('ijk,i,j,k->', val, wE, wp, wz / pi)
    factor = 4 * (m / hbar**2)**2 / (2 * pi)**3 * 2 * pi / hbar
    return total * factor / kT / (m * density / (2 * hbar**2))


def bounded_basis(n):
    return [lambda x, p=p: np.tanh(x / 4)**(2 * p) for p in range(n)]


def power_basis(n):
    return [lambda x, p=p: (x / 5)**(2 * p) for p in range(n)]


def drift_shape(T, basis):
    """Variational drift function of x = (E-mu)/kT in a given basis whose
    first member is 1. Returns mobility gain over the constant shape, and J."""
    qT = kB * T / (hbar * s_long)
    sp, w = angle_midpoint(24)
    qz, wz = gauss(0, 45 * qT, 100)
    y = np.linspace(-50, 50, 101)
    u = (np.sqrt((2 * kF * sp[:, None])**2 + qz**2) / qT)[:, :, None]
    occ = expit(u / 2 - y) * expit(u / 2 + y)
    wt = (w[:, None] * wz * form2(qz))[:, :, None] * u / np.expm1(u) * occ
    c = (1 - 2 * sp**2)[:, None, None]
    before = [g(y - u / 2) for g in basis]
    after = [g(y + u / 2) for g in basis]
    n = len(basis)
    M = np.zeros((n, n))
    for i in range(n):
        for j in range(i, n):
            M[i, j] = np.sum(wt * (before[i] * before[j] + after[i] * after[j]
                             - c * (before[i] * after[j]
                                    + after[i] * before[j]))) / 2
            M[j, i] = M[i, j]
    b = np.array([np.sum(expit(y) * expit(-y) * g(y)) for g in basis])
    gain = b @ np.linalg.solve(M, b) * M[0, 0] / b[0]**2
    return gain, 2 * width / 3 * 4 / pi * M[0, 0] / (2 * pi)


def drift_on_grid(T, step=0.2, half=120):
    """Collision equation solved pointwise on an energy grid (no basis).
    Phonon energies are shared linearly between neighbouring grid steps.
    Returns gain, grid x, and drift function with thermal average 1."""
    qT = kB * T / (hbar * s_long)
    sp, w = angle_midpoint(100)
    nz = 4000
    qz = (np.arange(nz) + 0.5) * 45 * qT / nz
    wt = w[:, None] * form2(qz) * 45 * qT / nz
    cos_wt = wt * (1 - 2 * sp**2)[:, None]
    pos = np.sqrt((2 * kF * sp[:, None])**2 + qz**2) / qT / step
    low = np.floor(pos).astype(int)
    part = pos - low
    size = low.max() + 2

    def collect(weight):
        return (np.bincount(low.ravel(), (weight * (1 - part)).ravel(), size)
                + np.bincount(low.ravel() + 1, (weight * part).ravel(), size))

    G0, G1 = collect(wt), collect(cos_wt)
    x = step * np.arange(-half, half + 1)
    n = len(x)
    M = np.zeros((n, n))
    for l in range(min(n, size)):
        u = l * step
        i = np.arange(n - l)
        j = i + l
        c = step * expit(-x[i]) * expit(x[j]) / 2
        if l > 0:
            c = c * u / np.expm1(u)
        M[i, i] += c * G0[l]
        M[j, j] += c * G0[l]
        M[i, j] -= c * G1[l]
        M[j, i] -= c * G1[l]
    b = step * expit(x) * expit(-x)
    shape = np.linalg.solve(M / b[:, None], np.ones(n))
    gain = (b @ shape) * M.sum() / b.sum()**2
    return gain, x, shape * b.sum() / (b @ shape)


def piezo_weights(q, qz):
    """In-plane averages: longitudinal, and both transverse modes together."""
    Q6 = (q**2 + qz**2)**3
    return 4.5 * q**4 * qz**2 / Q6, (4 * q**2 * qz**4 + q**6 / 2) / Q6


q_screen = mass * e**2 / (2 * pi * const.epsilon_0 * kappa * hbar**2)


def dielectric(q):
    nz = 120
    z = (np.arange(nz) + 0.5) * width / nz
    p = 2 / nz * np.sin(pi * z / width)**2
    dist = np.abs(z[:, None] - z)
    overlap = np.array([p @ np.exp(-qi * dist) @ p for qi in q])
    return 1 + q_screen * overlap / q


def coupling_rates(T, rule):
    """Rates: deformation bare, screened; piezoelectric bare, screened."""
    sp, w = rule
    q = 2 * kF * sp
    eps2 = dielectric(q)**2
    result = np.zeros(4)
    for s, branch in ((s_long, 0), (s_trans, 1)):
        qT = kB * T / (hbar * s)
        g, wg = gauss(0, 1, 160)
        top = np.arcsinh(45 * qT / q)[:, None]
        qz = q[:, None] * np.sinh(g * top)
        dqz = q[:, None] * np.cosh(g * top) * top * wg / pi
        Q = np.sqrt(q[:, None]**2 + qz**2)
        base = form2(qz) * thermal(Q / qT) * dqz * kB * T / (rho * s**2)
        pref = mass / hbar**3 * 4 / pi * w * sp**2
        pz = pref * np.sum(base * (e * h14)**2
                           * piezo_weights(q[:, None], qz)[branch] / Q**2, 1)
        result[2] += pz.sum()
        result[3] += (pz / eps2).sum()
        if branch == 0:
            dp = pref * base.sum(axis=1) * deform**2
            result[0] += dp.sum()
            result[1] += (dp / eps2).sum()
    return result


# ---------- tests ----------
# well form factor from its definition, and its integral 3/(2L)
for qtest in (1e8, 4e8, 9e8):
    zz, wzz = gauss(0, width, 80)
    amp = np.sum(wzz * 2 / width * np.sin(pi * zz / width)**2
                 * np.exp(1j * qtest * zz))
    assert abs(abs(amp)**2 - form2(qtest)) < 1e-12
qq_, wq_ = gauss(0, 160 / width, 240)
assert abs(np.sum(wq_ * form2(qq_)) / pi * 2 * width / 3 - 1) < 1e-6

# piezoelectric averages from polarization vectors
alpha = np.arange(64) * 2 * pi / 64
qa, za = 0.8, 0.5
vec = np.array([qa * np.cos(alpha), qa * np.sin(alpha), za + 0 * alpha])
Qa = np.sqrt(qa**2 + za**2)
v = 2 * np.array([vec[1] * vec[2], vec[2] * vec[0], vec[0] * vec[1]]) / Qa**2
along = (v * vec / Qa).sum(axis=0)**2
wl, wtr = piezo_weights(qa, za)
assert abs(along.mean() - wl) < 1e-12
assert abs(((v**2).sum(axis=0) - along).mean() - wtr) < 1e-12

# angular form against adaptive quadrature in q with algebraic end weight
J0 = J_factor(T0, angle_midpoint(60))
ref, _ = quad(lambda t: t**2 * qz_average(t, T0)[0] * 1e-8 / np.sqrt(1 + t),
              0, 1, weight='alg', wvar=(0, -0.5), epsabs=0, epsrel=1e-10)
J_quad = 2 * width / 3 * 4 / pi * ref * 1e8
assert abs(J_quad / J0 - 1) < 1e-8

# full inelastic collision sum against the shell form and the limit
rate_qe = rate_equipartition(T0) * J0
rate_states = rate_from_states(T0)
rate_shell = rate_from_shell(T0)
assert abs(rate_states / rate_shell - 1) < 1e-4
inelastic_shift = rate_states / rate_qe - 1
assert abs(inelastic_shift) < 0.02
light = mass / 20
light_shift = rate_from_shell(T0, light) / (rate_equipartition(T0, light)
                                            * J0) - 1
assert abs(light_shift) < 1e-4

# convergence law in q: error of order 1/N
eq = [abs(J_factor(T0, transfer_gauss(n)) / J0 - 1) for n in (40, 80)]
q_order = np.log2(eq[0] / eq[1])
assert abs(q_order - 1) < 0.03

# convergence law in the angle: exponent 4a (algebraic factor left out)
T1 = 1.0
J1 = J_factor(T1, angle_midpoint(200))
ea = [abs(J_factor(T1, angle_midpoint(n)) / J1 - 1) for n in (8, 14)]
exponent = np.log(ea[0] / ea[1]) / 6
exponent_law = 4 * np.arcsinh(2 * pi * T1 / T_BG)
assert abs(exponent / exponent_law - 1) < 0.06

# node rule; factor 5 allows for the estimated algebraic factor
tol = 1e-8
rule_rows = []
for ratio in (0.03, 0.1, 0.3, 1.0):
    a = np.arcsinh(2 * pi * ratio)
    n = int(np.ceil(np.log(1e3 / tol) / (4 * a)))
    T = ratio * T_BG
    err = abs(J_factor(T, angle_midpoint(n))
              / J_factor(T, angle_midpoint(400)) - 1)
    assert err < 5 * tol
    rule_rows.append((ratio, n, err))

# limits in temperature
J_high = J_factor(3000.0, angle_midpoint(40))
assert abs(J_high - 1) < 1e-4
Tl = 0.005 * T_BG
low_law = (15 * zeta(5) * mass * deform**2 * (kB * Tl)**5
           / (pi * hbar**2 * rho * s_long * kF**3 * (hbar * s_long)**5))
low_ratio = rate_equipartition(Tl) * J_factor(Tl, angle_midpoint(800)) / low_law
assert abs(low_ratio - 1) < 2e-3

# energy-dependent drift function: bounded basis against grid solution
# (phonon collisions only; electron-electron scattering, left out here,
# pulls the drift function back toward a constant and reduces the gain)
gain5, J_energy = drift_shape(T0, bounded_basis(5))
gain6, _ = drift_shape(T0, bounded_basis(6))
power3, _ = drift_shape(T0, power_basis(3))
power4, _ = drift_shape(T0, power_basis(4))
gain_grid, x_grid, shape = drift_on_grid(T0)
shape_0, shape_6 = np.interp([0.0, 6.0], x_grid, shape)
assert abs(J_energy / J0 - 1) < 1e-6
assert abs(gain6 - gain5) < 0.01
assert abs(gain6 - gain_grid) < 0.01
assert shape_6 < shape_0

# other couplings with the same angular variable
rates = coupling_rates(T0, angle_gauss(80))
assert abs(rates[0] / rate_qe - 1) < 1e-5
few = coupling_rates(T0, angle_gauss(24))
few_q = coupling_rates(T0, transfer_gauss(24))
err_few = np.max(np.abs(few / rates - 1))
err_few_q = np.max(np.abs(few_q / rates - 1))
assert err_few < 1e-6 < err_few_q

# ---------- further sizes of neglected effects ----------
sp, w = angle_gauss(80)
qi = 2 * kF * sp
rate_imp = (mass / hbar**3 * 4 / pi * impurity_density
            * (e**2 / (2 * kappa * const.epsilon_0))**2
            * np.sum(w * sp**2 / ((qi + q_screen)**2 * qi)))
E1 = hbar**2 * pi**2 / (2 * mass * width**2)
mass_factor = 1 + 2 * (E1 + EF) / gap
wide = 1.2 * width
rate_wide = (rate_equipartition(T0, L=wide)
             * J_factor(T0, angle_midpoint(60), wide))
mu_bare = mobility(rates[0] + rates[2])
mu_screened = mobility(rates[1] + rates[3])

# ---------- output ----------
print(f"mass {mass/const.m_e:.3f} m_e; D {deform/e:.1f} eV; "
      f"density {rho/1000:.1f} g/cm3")
print(f"sound speeds: long. {s_long/1e3:.1f}, trans. {s_trans/1e3:.1f} km/s")
print(f"h14 {h14/1e8:.0f} MV/cm; dielectric constant {kappa:.0f}")
print(f"well width {width*1e9:.0f} nm; electrons {density/1e4:.1e} cm^-2")
print(f"kF {kF*1e-9:.4f} nm^-1; EF {EF/e*1e3:.2f} meV; T_BG {T_BG:.2f} K")
print(f"T {T0:.0f} K: kT/EF {kB*T0/EF:.4f}; "
      f"s/vF {s_long*mass/(hbar*kF):.4f}")
print(f"equipartition rate at {T0:.0f} K: {rate_equipartition(T0):.4e} 1/s")
print(f"J at {T0:.0f} K: {J0:.6f}; adaptive q quadrature {J_quad:.6f}")
print(f"deformation rate {rate_qe:.4e} 1/s")
print("T (K), J, deformation mobility (cm2/Vs), 16-node errors q, phi:")
for T in (1.0, 2.0, 4.0, 10.0):
    Jr = J_factor(T, angle_midpoint(200))
    e1 = abs(J_factor(T, transfer_gauss(16)) / Jr - 1)
    e2 = abs(J_factor(T, angle_midpoint(16)) / Jr - 1)
    print(f"  {T:4.0f} {Jr:.5f} {mobility(rate_equipartition(T)*Jr):.3e}"
          f" {e1:.1e} {e2:.1e}")
print(f"midpoint in phi at {T0:.0f} K, N and relative error:")
for n in (2, 3, 4, 5):
    print(f"  {n} {abs(J_factor(T0, angle_midpoint(n))/J0-1):.1e}")
print(f"q rule at {T0:.0f} K: error N=40 {eq[0]:.2e}, N=80 {eq[1]:.2e}, "
      f"order {q_order:.3f}")
print(f"phi rule at {T1:.0f} K: exponent per node {exponent:.3f}, "
      f"law 4a {exponent_law:.3f}")
print(f"node rule for tolerance {tol:.0e}: T/T_BG, N, error")
for ratio, n, err in rule_rows:
    print(f"  {ratio:.2f} {n:3d} {err:.1e}")
print(f"J at 3000 K (formal limit): {J_high:.6f}")
print(f"rate / T^5 law at T/T_BG = {Tl/T_BG:.3f}: {low_ratio:.5f}")
print(f"full state sum {rate_states:.5e}, shell form {rate_shell:.5e} 1/s")
print(f"inelastic and thermal shift of rate: {100*inelastic_shift:.3f} %")
print(f"same shift with mass/20: {100*light_shift:.5f} %")
print(f"mobility gain, energy-dependent drift: basis {100*(gain6-1):.2f} %, "
      f"grid {100*(gain_grid-1):.2f} %")
print(f"  polynomial basis, 3 and 4 terms: {100*(power3-1):.2f}, "
      f"{100*(power4-1):.2f} %")
print(f"  drift function (average 1) at E-mu = 0: {shape_0:.3f}, "
      f"6 kT: {shape_6:.3f}")
print(f"  deformation mobility with gain: {mobility(rate_qe)*gain6:.3e} "
      f"cm2/Vs")
print(f"mobilities at {T0:.0f} K, constant drift function (cm2/Vs):")
for label, r in zip(("deformation, bare", "deformation, screened",
                     "piezoelectric, bare", "piezoelectric, screened"), rates):
    print(f"  {label}: {mobility(r):.3e}")
print(f"  both, bare: {mu_bare:.3e}; both, screened: {mu_screened:.3e}")
print(f"24 nodes, worst of four rates: phi {err_few:.1e}, q {err_few_q:.1e}")
print(f"impurities {impurity_density/1e6:.0e} cm^-3, thin-sheet mobility: "
      f"{mobility(rate_imp):.2e} cm2/Vs")
print(f"first-order nonparabolic mass factor {mass_factor:.3f}; "
      f"mobility factor {mass_factor**-2:.3f}")
print(f"well {wide*1e9:.0f} nm instead: deformation rate changes "
      f"{100*(rate_wide/rate_qe-1):.1f} %")
print(f"second subband above first (infinite well): {3*E1/e*1e3:.0f} meV")
print(f"optical-phonon occupation: 10^{-lo_phonon/(kB*T0)/np.log(10):.0f}")
print(f"field for drift at longitudinal sound speed (both, screened): "
      f"{s_long*100/mu_screened:.3f} V/cm")
print("all tests passed")
```

It prints:

```
mass 0.067 m_e; D 8.0 eV; density 5.3 g/cm3
sound speeds: long. 5.2, trans. 3.0 km/s
h14 12 MV/cm; dielectric constant 13
well width 10 nm; electrons 3.0e+11 cm^-2
kF 0.1373 nm^-1; EF 10.72 meV; T_BG 10.91 K
T 4 K: kT/EF 0.0322; s/vF 0.0219
equipartition rate at 4 K: 4.9418e+09 1/s
J at 4 K: 0.380230; adaptive q quadrature 0.380230
deformation rate 1.8790e+09 1/s
T (K), J, deformation mobility (cm2/Vs), 16-node errors q, phi:
     1 0.00603 3.526e+09 4.2e-03 2.7e-13
     2 0.08569 1.240e+08 2.7e-02 2.2e-16
     4 0.38023 1.397e+07 4.1e-02 1.1e-16
    10 0.80450 2.641e+06 4.6e-02 2.2e-16
midpoint in phi at 4 K, N and relative error:
  2 7.4e-04
  3 2.2e-06
  4 5.5e-09
  5 1.2e-11
q rule at 4 K: error N=40 1.68e-02, N=80 8.43e-03, order 0.991
phi rule at 1 K: exponent per node 2.125, law 4a 2.193
node rule for tolerance 1e-08: T/T_BG, N, error
  0.03  34 4.5e-09
  0.10  11 1.7e-09
  0.30   5 3.3e-10
  1.00   3 1.6e-10
J at 3000 K (formal limit): 0.999997
rate / T^5 law at T/T_BG = 0.005: 1.00032
full state sum 1.87695e+09, shell form 1.87695e+09 1/s
inelastic and thermal shift of rate: -0.111 %
same shift with mass/20: -0.00029 %
mobility gain, energy-dependent drift: basis 22.25 %, grid 22.19 %
  polynomial basis, 3 and 4 terms: 17.25, 19.21 %
  drift function (average 1) at E-mu = 0: 1.332, 6 kT: 0.142
  deformation mobility with gain: 1.708e+07 cm2/Vs
mobilities at 4 K, constant drift function (cm2/Vs):
  deformation, bare: 1.397e+07
  deformation, screened: 3.490e+07
  piezoelectric, bare: 1.699e+07
  piezoelectric, screened: 4.809e+07
  both, bare: 7.667e+06; both, screened: 2.022e+07
24 nodes, worst of four rates: phi 4.4e-16, q 3.4e-02
impurities 1e+14 cm^-3, thin-sheet mobility: 1.34e+07 cm2/Vs
first-order nonparabolic mass factor 1.089; mobility factor 0.843
well 12 nm instead: deformation rate changes -6.9 %
second subband above first (infinite well): 168 meV
optical-phonon occupation: 10^-45
field for drift at longitudinal sound speed (both, screened): 0.026 V/cm
all tests passed
```
